# Goal-Oriented Finite Elements for One Diffraction Order of a Mask: a numerical check

```python
"""
Result under test: for a mask grating computed with finite elements and
perfectly matched layers (PML), the adjoint-weighted residual
    eta = f(z2) - a(u1, z2)
predicts the complex error J_exact - J(u1) of one diffraction order.
u1: linear-element scattered field; u2, z2: quadratic primal and adjoint fields;
J: amplitude of transmitted order +1 (magnetic field along the lines).
An independent Fourier modal method supplies J_exact, with or without the PML.
Lengths are in nm. Time factor exp(-i omega t). Silica z<0, air z>0,
absorber line on 0<z<THICK, |x|<WIDTH/2; incident amplitude 1 at z=0.
"""
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.linalg import toeplitz
from scipy import constants

WAVELENGTH, PITCH, WIDTH, THICK = 193.0, 680.0, 340.0, 70.0
N_SILICA, N_LINE = 1.56, 2.4 + 0.6j
GAP, PML = 60.0, 120.0           # gap between line and PML, PML thickness
STRETCH, WEAK_STRETCH = 2 + 2j, 1 + 0.3j
LENS_NA, REDUCTION = 1.35, 4.0
K0 = 2 * np.pi / WAVELENGTH
G = 2 * np.pi / PITCH
KZ1 = np.sqrt(K0**2 - G**2)
T_BARE = 2 / (1 + N_SILICA)      # magnetic amplitude through bare interface


# ---------- independent reference: Fourier modal method ----------
@lru_cache(maxsize=None)
def layer_modes(mmax, n_line, width, pol, sin_in):
    m = np.arange(-mmax, mmax + 1)
    kx = K0 * sin_in + G * m
    j = np.arange(2 * mmax + 1)
    shape = width / PITCH * np.sinc(j * width / PITCH)
    unit = (j == 0).astype(float)
    eps = toeplitz(unit + (n_line**2 - 1) * shape,
                   unit + (n_line**2 - 1) * shape)
    if pol == "TM":
        inv_eps = toeplitz(unit + (1 / n_line**2 - 1) * shape,
                           unit + (1 / n_line**2 - 1) * shape)
        b = kx[:, None] * np.linalg.inv(eps) * kx - K0**2 * np.eye(len(m))
        op = np.linalg.solve(inv_eps, b)
    else:
        inv_eps = np.eye(len(m))
        op = np.diag(kx**2) - K0**2 * eps
    gamma2, w = np.linalg.eig(op)
    gamma = np.sqrt(gamma2.astype(complex))
    return m, kx, w, (inv_eps @ w) * gamma, gamma


def modal(mmax, n_line=N_LINE, width=WIDTH, thick=THICK, pol="TM",
          sin_in=0.0, stretch=None):
    """Scattered goal value for order +1, and all order efficiencies."""
    m, kx, w, v, gamma = layer_modes(mmax, n_line, width, pol, sin_in)
    kt = np.sqrt(K0**2 - kx**2 + 0j)
    kb = np.sqrt((K0 * N_SILICA)**2 - kx**2 + 0j)
    qb = 1 / N_SILICA**2 if pol == "TM" else 1.0
    if stretch is None:
        rt = rb = np.zeros(len(m), complex)
    else:
        rt = np.exp(2j * kt * (GAP + stretch * PML))
        rb = np.exp(2j * kb * (GAP + stretch * PML))
    yt = 1j * kt * (1 - rt) / (1 + rt)
    yb = 1j * qb * kb * (1 - rb) / (1 + rb)
    c = mmax
    t0 = 2 * qb * kb[c] / (qb * kb[c] + kt[c])
    top0 = t0 * np.exp(1j * kt[c] * thick)
    x = np.exp(-gamma * thick)
    matrix = np.block([[-v + yb[:, None] * w, (v + yb[:, None] * w) * x],
                       [(-v - yt[:, None] * w) * x, v - yt[:, None] * w]])
    rhs = np.zeros(2 * len(m), complex)
    rhs[c] = 1j * kt[c] * t0 + yb[c] * t0
    rhs[len(m) + c] = (1j * kt[c] - yt[c]) * top0
    sol = np.linalg.solve(matrix, rhs)
    up, down = sol[:len(m)], sol[len(m):]
    bottom, top = w @ (up + x * down), w @ (x * up + down)
    one = c + 1
    amp = top[one] / (1 + rt[one])
    mean_back = (1 - np.exp(-2j * kt[one] * GAP)) / (2j * kt[one] * GAP)
    goal = amp * (1 + rt[one] * mean_back)
    refl = bottom.copy()
    refl[c] -= 1
    trans_eff = kt.real * abs(top)**2 / (qb * kb[c].real)
    refl_eff = kb.real * abs(refl)**2 / kb[c].real
    return goal, trans_eff, refl_eff


# ---------- quadratic triangle: quadrature and reference matrices ----------
gp, gw = np.polynomial.legendre.leggauss(4)
gp, gw = (gp + 1) / 2, gw / 2
ga, gb = np.meshgrid(gp, gp, indexing="ij")
XI, ETA = ga.ravel(), (gb * (1 - ga)).ravel()
WQ = (np.outer(gw, gw) * (1 - ga)).ravel()
LAM = np.array([1 - XI - ETA, XI, ETA])
DLAM = np.array([[-1.0, -1.0], [1.0, 0.0], [0.0, 1.0]])
PHI = np.zeros((len(WQ), 6))
DPHI = np.zeros((len(WQ), 6, 2))
for i in range(3):
    j = (i + 1) % 3
    PHI[:, i] = LAM[i] * (2 * LAM[i] - 1)
    DPHI[:, i] = (4 * LAM[i] - 1)[:, None] * DLAM[i]
    PHI[:, 3 + i] = 4 * LAM[i] * LAM[j]
    DPHI[:, 3 + i] = 4 * (LAM[i][:, None] * DLAM[j] + LAM[j][:, None] * DLAM[i])
REF_S = np.einsum("q,qia,qjb->abij", WQ, DPHI, DPHI)
REF_M = np.einsum("q,qi,qj->ij", WQ, PHI, PHI)


# ---------- mesh of the half cell 0 < x < PITCH/2 ----------
def initial_mesh():
    xs = np.linspace(0, PITCH / 2, 17)
    marks = [-GAP - PML, -GAP, 0, THICK, THICK + GAP, THICK + GAP + PML]
    zs = [marks[0]]
    for lo, hi, n in zip(marks[:-1], marks[1:], (5, 3, 3, 3, 5)):
        zs.extend(np.linspace(lo, hi, n + 1)[1:])
    zs = np.array(zs)
    xx, zz = np.meshgrid(xs, zs)
    points = np.column_stack((xx.ravel(), zz.ravel()))
    ix, iz = np.meshgrid(np.arange(len(xs) - 1), np.arange(len(zs) - 1))
    a = (iz * len(xs) + ix).ravel()
    b, d = a + 1, a + len(xs)
    c = d + 1
    return points, np.vstack((np.column_stack((c, a, b)),
                              np.column_stack((a, c, d))))


def topology(points, tri):
    pairs = np.sort(tri[:, [[0, 1], [1, 2], [2, 0]]], axis=2).astype(np.int64)
    key = (pairs[..., 0] * len(points) + pairs[..., 1]).ravel()
    unique, inverse = np.unique(key, return_inverse=True)
    edges = np.column_stack((unique // len(points), unique % len(points)))
    return edges, inverse.reshape(-1, 3)


def refine(points, tri, marked):
    """Newest-vertex bisection; the first edge of a triangle is cut first."""
    edges, te = topology(points, tri)
    marked = marked.copy()
    while True:
        need = marked[te].any(axis=1) & ~marked[te[:, 0]]
        if not need.any():
            break
        marked[te[need, 0]] = True
    mid = np.full(len(edges), -1)
    mid[marked] = len(points) + np.arange(marked.sum())
    points = np.vstack((points, points[edges[marked]].mean(axis=1)))
    n1, n2, n3 = tri.T
    m1, m2, m3 = mid[te].T
    cut, cut2, cut3 = m1 >= 0, m2 >= 0, m3 >= 0

    def pick(mask, *nodes):
        return np.column_stack(nodes)[mask]
    return points, np.vstack((
        tri[~cut],
        pick(cut & ~cut3, n3, n1, m1),
        pick(cut3, m1, n3, m3), pick(cut3, n1, m1, m3),
        pick(cut & ~cut2, n2, n3, m1),
        pick(cut2, m1, n2, m2), pick(cut2, n3, m1, m2)))


# ---------- finite elements ----------
def scatter(dof, values, size):
    d, v = dof.ravel(), values.ravel()
    return (np.bincount(d, v.real, size) + 1j * np.bincount(d, v.imag, size))


def assemble(points, tri, stretch):
    edges, te = topology(points, tri)
    nv, ne = len(points), len(edges)
    p = points[tri]
    jac = np.stack((p[:, 1] - p[:, 0], p[:, 2] - p[:, 0]), axis=2)
    det = np.linalg.det(jac)
    assert det.min() > 0
    inv = np.linalg.inv(jac)
    xc, zc = p.mean(axis=1).T
    line = (xc < WIDTH / 2) & (zc > 0) & (zc < THICK)
    strip = (zc > THICK) & (zc < THICK + GAP)
    eps = np.where(zc < 0, N_SILICA**2, 1.0).astype(complex)
    eps[line] = N_LINE**2
    s = np.where((zc < -GAP) | (zc > THICK + GAP), stretch, 1.0 + 0j)
    coef = np.column_stack((s / eps, 1 / (s * eps)))
    metric = np.einsum("tad,tbd->tab", inv * coef[:, None, :], inv)
    metric = metric * det[:, None, None]
    local = (metric.reshape(-1, 4) @ REF_S.reshape(4, 36)).reshape(-1, 6, 6)
    local = local - (K0**2 * s * det)[:, None, None] * REF_M
    dof = np.hstack((tri, nv + te))
    rows = np.repeat(dof, 6, axis=1).ravel()
    cols = np.tile(dof, (1, 6)).ravel()
    size = nv + ne
    matrix = sp.coo_matrix((local.ravel(), (rows, cols)), (size, size)).tocsc()

    def quad_coordinates(sel):
        q = (p[sel, 0][:, None, :] + XI[None, :, None] * jac[sel, :, 0][:, None, :]
             + ETA[None, :, None] * jac[sel, :, 1][:, None, :])
        return q[..., 0], q[..., 1]
    _, zq = quad_coordinates(line)
    flux = -(1 / N_LINE**2 - 1) * 1j * K0 * T_BARE * np.exp(1j * K0 * zq)
    part = np.tensordot(flux * WQ, DPHI, axes=(1, 0))
    part = np.einsum("tia,ta->ti", part, inv[line][:, :, 1])
    source = scatter(dof[line], part * det[line][:, None], size)
    xq, zq = quad_coordinates(strip)
    weight = 2 / (PITCH * GAP) * np.cos(G * xq) * np.exp(-1j * KZ1 * (zq - THICK))
    part = ((weight * WQ) @ PHI) * det[strip][:, None]
    goal = scatter(dof[strip], part, size)
    e = np.arange(ne)
    embed = sp.coo_matrix(
        (np.r_[np.ones(nv), np.full(2 * ne, 0.5)],
         (np.r_[np.arange(nv), nv + e, nv + e],
          np.r_[np.arange(nv), edges[:, 0], edges[:, 1]])), (size, nv)).tocsc()
    return matrix, source, goal, embed, edges


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.1, options=dict(SymmetricMode=True))


def linear_solution(matrix, source, embed):
    u1 = factor(embed.T @ matrix @ embed).solve(embed.T @ source)
    return embed @ u1


# ---------- reference values ----------
j_open = modal(200)[0]
j_exact = modal(200, stretch=STRETCH)[0]
ref_change = abs(j_exact - modal(140, stretch=STRETCH)[0])
_, t_less, r_less = modal(40, n_line=2.4 + 0j)
energy_defect = abs(t_less.sum() + r_less.sum() - 1)
assert energy_defect < 1e-7

print(f"wavelength {WAVELENGTH:.0f} nm, photon energy "
      f"{constants.h*constants.c/(WAVELENGTH*1e-9*constants.e):.3f} eV")
print(f"mask pitch {PITCH:.0f} nm, line width {WIDTH:.0f} nm, "
      f"thickness {THICK:.0f} nm")
print(f"index: silica {N_SILICA}, absorber {N_LINE.real}+{N_LINE.imag}i")
print(f"gap {GAP:.0f} nm, PML {PML:.0f} nm, stretch {STRETCH}")
print(f"wafer pitch {PITCH/REDUCTION:.0f} nm; order-1 sine "
      f"{WAVELENGTH/PITCH:.4f}, lens limit at mask {LENS_NA/REDUCTION:.4f}")
assert WAVELENGTH / PITCH < LENS_NA / REDUCTION
print(f"absorber phase shift (n-1)d, bulk propagation only: "
      f"{np.degrees((N_LINE.real-1)*K0*THICK):.1f} deg")
for m in range(5):
    kz = np.sqrt(K0**2 - (m * G)**2 + 0j)
    rho = abs(np.exp(2j * kz * (GAP + STRETCH * PML)))
    print(f"air order {m}: kz = {kz.real:.5f}+{kz.imag:.5f}i /nm, "
          f"PML return {rho:.1e}")

# ---------- uniform refinement ----------
print("uniform: vertices, |error of J|")
points, tri = initial_mesh()
uniform = []
for level in range(3):
    if level:
        points, tri = refine(points, tri, np.ones(len(topology(points, tri)[0]), bool))
    matrix, source, goal, embed, edges = assemble(points, tri, STRETCH)
    u1 = linear_solution(matrix, source, embed)
    uniform.append((len(points), abs(j_exact - goal @ u1)))
    print(f"  {len(points):6d}  {uniform[-1][1]:.3e}")

# ---------- goal-oriented refinement ----------
print("adaptive: vertices, |error|, |eta|, |eta/error|, phase deg, |error J+eta|")
points, tri = initial_mesh()
history = []
while True:
    matrix, source, goal, embed, edges = assemble(points, tri, STRETCH)
    nv = len(points)
    u1 = linear_solution(matrix, source, embed)
    lu = factor(matrix)
    z2, u2 = lu.solve(goal), lu.solve(source)
    assert np.linalg.norm(matrix @ z2 - goal) < 1e-8 * np.linalg.norm(goal)
    detail = z2[nv:] - z2[edges].mean(axis=1)
    residual = (source - matrix @ u1)[nv:]
    eta_edges = detail * residual
    eta = eta_edges.sum()
    j1, j2 = goal @ u1, goal @ u2
    assert abs(eta - (j2 - j1)) < 1e-8 * abs(j2)
    error = j_exact - j1
    ratio = eta / error
    history.append((nv, abs(error), ratio, abs(error - eta)))
    print(f"  {nv:6d}  {abs(error):.3e}  {abs(eta):.3e}  {abs(ratio):.4f}  "
          f"{np.degrees(np.angle(ratio)):7.2f}  {abs(error-eta):.2e}")
    if nv > 8000:
        break
    size = abs(eta_edges)
    order = np.argsort(-size)
    count = np.searchsorted(np.cumsum(size[order]), 0.7 * size.sum()) + 1
    marked = np.zeros(len(edges), bool)
    marked[order[:count]] = True
    points, tri = refine(points, tri, marked)

vertices = np.array([h[0] for h in history])
errors = np.array([h[1] for h in history])
assert abs(history[-1][2] - 1) < 0.1
assert history[-1][3] < 0.1 * errors[-1]
assert errors[-1] < 0.03 * abs(j_exact)
assert ref_change < 0.05 * errors[-1]
same_n = np.exp(np.interp(np.log(uniform[-1][0]), np.log(vertices), np.log(errors)))
assert same_n < uniform[-1][1]
print(f"adaptive error interpolated at {uniform[-1][0]} vertices: {same_n:.3e}, "
      f"gain over uniform {uniform[-1][1]/same_n:.2f}")
print(f"final sum of |eta_e| / |eta|: {abs(eta_edges).sum()/abs(eta):.2f}")
lengths = np.linalg.norm(points[edges[:, 0]] - points[edges[:, 1]], axis=1)
small = points[edges[np.argmin(lengths)]].mean(axis=0)
in_pml = np.mean((points[:, 1] < -GAP) | (points[:, 1] > THICK + GAP))
print(f"shortest edge {lengths.min():.3f} nm at x={small[0]:.1f}, z={small[1]:.1f} nm; "
      f"longest {lengths.max():.1f} nm")
print(f"fraction of final vertices inside PML: {in_pml:.3f}")

# ---------- PML truncation, checked with a deliberately weak layer ----------
pml_error = abs(j_open - j_exact)
assert pml_error < errors[-1]
j_weak = modal(200, stretch=WEAK_STRETCH)[0]
matrix, source, goal, embed, edges = assemble(points, tri, WEAK_STRETCH)
j_weak_fem = goal @ factor(matrix).solve(source)
weak_shift = abs(j_weak - j_open)
assert weak_shift > 0.01 * abs(j_open)
assert abs(j_weak_fem - j_weak) < 0.1 * weak_shift
print(f"PML truncation error of J: {pml_error:.2e}; modal truncation change "
      f"{ref_change:.1e}")
print(f"weak PML {WEAK_STRETCH}: predicted shift of J {weak_shift:.3e}, "
      f"FEM minus prediction {abs(j_weak_fem-j_weak):.1e}")


# ---------- physical result and neglected effects ----------
def show(name, value):
    print(f"{name}: {value.real:.6f} {value.imag:+.6f}i, modulus {abs(value):.6f}, "
          f"phase {np.degrees(np.angle(value)):.3f} deg")


show("J linear elements", j1)
show("J corrected by eta", j1 + eta)
show("J modal, open space", j_open)
_, trans, refl = modal(200)
print(f"order +1 efficiency {100*trans[201]:.3f} %, all transmitted "
      f"{100*trans.sum():.2f} %, reflected {100*refl.sum():.2f} %")
assert trans.sum() + refl.sum() < 1
thin = (T_BARE * np.sin(np.pi * WIDTH / PITCH) / np.pi
        * (np.exp(1j * K0 * N_LINE * THICK) - np.exp(1j * K0 * THICK)))
show("thin-mask estimate", thin)
print(f"thin-mask relative deviation {100*abs(thin/j_open-1):.2f} %")
base, base_eff, _ = modal(60)
for name, change in (("thickness +1 nm", dict(thick=THICK + 1)),
                     ("real index +0.05", dict(n_line=N_LINE + 0.05)),
                     ("imaginary index +0.05", dict(n_line=N_LINE + 0.05j)),
                     ("line width +4 nm", dict(width=WIDTH + 4))):
    print(f"{name}: relative complex change of J "
          f"{100*abs(modal(60, **change)[0]/base-1):.2f} %")
te_eff = modal(60, pol="TE")[1][61]
off_eff = modal(60, sin_in=0.2)[1][59]
print(f"electric field along lines: order +1 efficiency {100*te_eff:.3f} %")
print(f"off-axis sine 0.2 (measured in air): order -1 efficiency {100*off_eff:.3f} %")
print(f"neglected back-surface reflection of mask: "
      f"{100*((N_SILICA-1)/(N_SILICA+1))**2:.2f} % of power")
print("all good")
```

It prints:

```
wavelength 193 nm, photon energy 6.424 eV
mask pitch 680 nm, line width 340 nm, thickness 70 nm
index: silica 1.56, absorber 2.4+0.6i
gap 60 nm, PML 120 nm, stretch (2+2j)
wafer pitch 170 nm; order-1 sine 0.2838, lens limit at mask 0.3375
absorber phase shift (n-1)d, bulk propagation only: 182.8 deg
air order 0: kz = 0.03256+0.00000i /nm, PML return 1.6e-07
air order 1: kz = 0.03122+0.00000i /nm, PML return 3.1e-07
air order 2: kz = 0.02680+0.00000i /nm, PML return 2.6e-06
air order 3: kz = 0.01707+0.00000i /nm, PML return 2.8e-04
air order 4: kz = 0.00000+0.01750i /nm, PML return 2.8e-05
uniform: vertices, |error of J|
     340  5.023e-02
    1287  1.320e-02
    5005  3.310e-03
adaptive: vertices, |error|, |eta|, |eta/error|, phase deg, |error J+eta|
     340  5.023e-02  4.953e-02  0.9860    -2.11  1.97e-03
     438  1.478e-02  1.496e-02  1.0125    -0.72  2.62e-04
     789  9.362e-03  9.311e-03  0.9945    -0.97  1.66e-04
    1307  3.417e-03  3.422e-03  1.0017    -0.71  4.27e-05
    2701  1.967e-03  1.962e-03  0.9973    -0.36  1.36e-05
    4774  9.369e-04  9.361e-04  0.9991    -0.17  2.85e-06
   10310  4.925e-04  4.923e-04  0.9996    -0.01  2.16e-07
adaptive error interpolated at 5005 vertices: 9.007e-04, gain over uniform 3.68
final sum of |eta_e| / |eta|: 4.40
shortest edge 0.625 nm at x=169.3, z=-0.3 nm; longest 32.1 nm
fraction of final vertices inside PML: 0.343
PML truncation error of J: 6.57e-07; modal truncation change 1.1e-06
weak PML (1+0.3j): predicted shift of J 1.102e-02, FEM minus prediction 8.4e-06
J linear elements: 0.197996 -0.240752i, modulus 0.311712, phase -50.566 deg
J corrected by eta: 0.198211 -0.240309i, modulus 0.311506, phase -50.484 deg
J modal, open space: 0.198211 -0.240309i, modulus 0.311506, phase -50.484 deg
order +1 efficiency 14.515 %, all transmitted 45.21 %, reflected 5.81 %
thin-mask estimate: 0.205244 -0.234961i, modulus 0.311980, phase -48.862 deg
thin-mask relative deviation 2.84 %
thickness +1 nm: relative complex change of J 4.14 %
real index +0.05: relative complex change of J 2.23 %
imaginary index +0.05: relative complex change of J 2.12 %
line width +4 nm: relative complex change of J 0.28 %
electric field along lines: order +1 efficiency 14.299 %
off-axis sine 0.2 (measured in air): order -1 efficiency 14.266 %
neglected back-surface reflection of mask: 4.79 % of power
all good
```
